# Depth variance from random hydrogen-bubble masking in wet etching

## The decision: which time goes into the estimate

Suppose that the bubbles on an etching silicon floor have been filmed, and that the film is to be turned into a depth non-uniformity after one hour. The film gives the fraction of the floor that is covered, and the etch rate of the open floor is known. A time is still needed, and there are several candidates: the mean stay of a bubble, the mean gap between bubbles, or some combination of them. The choice matters. For bubbles that all stay equally long and cover a tenth of the floor, inserting the stay itself overestimates the variance by a factor of 2.2, as shown below.

The right quantity is the integral correlation time of the masking. These notes derive the variance in terms of it, and then express it through bubble stays.

## The model

Consider one fixed point of the floor. Let $m(t)=1$ while a bubble masks it and $m(t)=0$ while it is open. The open surface etches at the constant rate $R$, and the masked surface does not etch. The depth, counted positive downward, is

$$h(t)=R\int_0^t[1-m(t')]\,dt' .$$

The mask is taken to be statistically stationary: bubbles have been forming for some time before the clock starts, and conditions do not drift. Its mean is the coverage, $\langle m\rangle=\theta$, so

$$\langle h\rangle=(1-\theta)Rt .$$

Angle brackets denote an average over many histories of the same point. A profilometer instead compares many points after one history. Write $\bar h$ for the average depth over the floor. If all points are statistically alike, the expected variance across the floor is

$$\big\langle\overline{h^2}-\bar h^{\,2}\big\rangle=\operatorname{Var}h-\operatorname{Var}\bar h ,$$

because the squared mean depth cancels between the two terms. The last term is small when the floor holds many independent bubble footprints. The result therefore describes a floor much wider than one footprint. A scan much narrower than a footprint sees mostly points that were masked together, and so misses most of this variance.

## From the mask to the variance

Since $m$ is either 0 or 1, $m^2=m$. Hence

$$\operatorname{Var}m=\langle m^2\rangle-\langle m\rangle^2=\theta-\theta^2=\theta(1-\theta).$$

Define the normalized autocorrelation

$$\rho(s)=\frac{\langle m(t')\,m(t'+s)\rangle-\theta^2}{\theta(1-\theta)},\qquad \rho(0)=1 .$$

The depth fluctuation is $h-\langle h\rangle=-R\int_0^t[m(t')-\theta]\,dt'$. The minus sign disappears on squaring:

$$\operatorname{Var}h=R^2\theta(1-\theta)\int_0^t\!dt_1\int_0^t\!dt_2\;\rho(|t_1-t_2|).$$

The integrand is symmetric in $t_1$ and $t_2$, so the square contributes twice its half with $t_1>t_2$. In that half put $s=t_1-t_2$. For a given $s$, the earlier time $t_2$ runs from $0$ to $t-s$, a range of length $t-s$. Therefore

$$\operatorname{Var}h=2R^2\theta(1-\theta)\int_0^t(t-s)\,\rho(s)\,ds. \tag{1}$$

This holds at every time within the model.

**Short times.** While $\rho\approx1$, the integral is $t^2/2$ and $\operatorname{Var}h\approx R^2\theta(1-\theta)t^2$. Each point has been either open or masked throughout, so depth differences grow in proportion to time.

**Long times.** Define the one-sided correlation time

$$\tau=\int_0^\infty\rho(s)\,ds ,$$

and assume that the integral converges absolutely and is positive. Divide the integral in (1) by $t$:

$$\frac1t\int_0^t(t-s)\rho(s)\,ds=\int_0^t\Big(1-\frac st\Big)\rho(s)\,ds\;\longrightarrow\;\tau .$$

The limit may be taken inside because the bracket lies between 0 and 1 and tends to 1 at each fixed $s$, while $|\rho|$ is integrable. The result is

$$\boxed{\operatorname{Var}h\simeq 2R^2\theta(1-\theta)\,\tau\,t} \tag{2}$$

The factor 2 belongs to the one-sided definition of $\tau$. If the correlation time is defined by integrating over positive and negative lags, it is twice as large and the 2 disappears.

The standard deviation grows as $\sqrt t$ and the mean depth as $t$. Their ratio is

$$\frac{\sigma_h}{\langle h\rangle}=\sqrt{\frac{2\theta\tau}{(1-\theta)\,t}} .$$

A longer etch thus makes the floor rougher in absolute terms and more uniform relative to its depth, as long as (2) applies.

The condition on $\rho$ has content. If a mask repeats with a strict period and only its phase is random, $\rho$ is periodic and has no convergent integral. Every point then loses the same depth in each full period, and the variance stays bounded. The opposite failure, a $\rho$ that levels off above zero, is treated below under permanent differences.

## Exponential stays: the full time dependence

Let an open point be covered with probability $1/G$ per unit time and a masked point be released with probability $1/T$ per unit time. The mean gap is $G$ and the mean stay is $T$. Let $p(s)$ be the probability that a point masked at time zero is masked at time $s$. Then

$$\frac{dp}{ds}=\frac{1-p}{G}-\frac pT,\qquad p(0)=1 .$$

Setting the derivative to zero gives the coverage $\theta=T/(T+G)$. The deviation $p-\theta$ decays at the rate $1/G+1/T$, so

$$p(s)=\theta+(1-\theta)e^{-s/\tau},\qquad \tau=\frac{TG}{T+G}=(1-\theta)T .$$

Because $\langle m(0)m(s)\rangle=\theta p(s)$, the autocorrelation is

$$\rho(s)=\frac{\theta p(s)-\theta^2}{\theta(1-\theta)}=\frac{p(s)-\theta}{1-\theta}=e^{-s/\tau}.$$

The integral in (1) follows by parts:

$$\int_0^t(t-s)e^{-s/\tau}ds=\Big[-(t-s)\tau e^{-s/\tau}\Big]_0^t-\tau\int_0^te^{-s/\tau}ds=\tau t-\tau^2\big(1-e^{-t/\tau}\big).$$

Hence

$$\operatorname{Var}h=2R^2\theta(1-\theta)\,\tau\left[t-\tau\big(1-e^{-t/\tau}\big)\right]. \tag{3}$$

For $t\gg\tau$ the true variance lies below the linear law by the fraction $\tau/t$. The correlation time is shorter than the stay because memory is lost in two ways: a masked point may be released, and an open point may be covered.

## Any distribution of stays

Real bubbles may leave at a fairly definite size, and then their stays are not exponential. Keep random arrivals, so that the gaps are exponential, but let the stays $T$ be independent with any distribution for which the integrals below converge absolutely.

Define the accumulated excess masking after the point is found masked or open at time zero:

$$g_1=\int_0^\infty[P(1,s|1)-\theta]\,ds,\qquad g_0=\int_0^\infty[P(1,s|0)-\theta]\,ds .$$

Here $P(1,s|i)$ is the probability of being masked at $s$, given state $i$ at zero. Two relations fix $g_1$.

First, averaging over the initial state must return the constant coverage, so the weighted excess vanishes:

$$\theta g_1+(1-\theta)g_0=0 .$$

Second, follow a point found masked. It stays masked for a residual time of mean $T_r$, during which the integrand is $1-\theta$. Then it opens. An exponential gap has no memory, so a freshly opened point has the same future as any point found open. Thus

$$g_1=(1-\theta)T_r+g_0 .$$

Insert $g_0=-\theta g_1/(1-\theta)$ from the first relation:

$$g_1\Big(1+\frac{\theta}{1-\theta}\Big)=\frac{g_1}{1-\theta}=(1-\theta)T_r\quad\Rightarrow\quad g_1=(1-\theta)^2T_r .$$

Since $\rho=[P(1,s|1)-\theta]/(1-\theta)$, the correlation time is $\tau=g_1/(1-\theta)=(1-\theta)T_r$.

It remains to find $T_r$. A random instant falls into a stay with probability proportional to its length $T$, and on average half of that stay is still to come. Therefore

$$T_r=\frac{\langle T\cdot T/2\rangle}{\langle T\rangle}=\frac{\langle T^2\rangle}{2\langle T\rangle},\qquad \boxed{\tau=(1-\theta)\frac{\langle T^2\rangle}{2\langle T\rangle}} \tag{4}$$

Exponential stays have $\langle T^2\rangle=2\langle T\rangle^2$, which returns $\tau=(1-\theta)\langle T\rangle$. Equal stays have $\langle T^2\rangle=\langle T\rangle^2$, which gives half of that. At fixed coverage and mean stay, equal stays therefore halve the variance.

Equation (4) also says what to measure. Pick one frame of the film, follow every bubble present until it leaves, and average the remaining times, weighting each bubble by its contact area. This estimates $T_r$ for a random point, provided that the contact areas stay fixed during the stay.

Substituting (4) into (2), with $N=\theta t/\langle T\rangle$ the mean number of visits to a point, gives

$$\operatorname{Var}h\simeq N(1-\theta)^2R^2\langle T^2\rangle .$$

At low coverage this is a sum of $N$ independent visits, each leaving a step $RT$. At fixed stays and time the variance varies as $\theta(1-\theta)^2$. Its derivative is $(1-\theta)(1-3\theta)$, so the maximum is at $\theta=1/3$. If $\tau$ were held fixed instead, the maximum would be at $\theta=1/2$.

## Worked example: one hour at 1 µm/min

Take $R=1.00$ µm/min $=0.01667$ µm/s, $\theta=0.10$, exponential stays of mean 5.0 s and $t=3600$ s. The mean gap is $5.0\times0.90/0.10=45$ s. Then

$$\tau=0.90\times5.0=4.5\ \text{s},\qquad \langle h\rangle=0.90\times0.01667\times3600=54\ \text{µm},$$

$$\operatorname{Var}h=2(0.01667)^2(0.10)(0.90)(4.5)(3600)=0.81\ \text{µm}^2 .$$

The standard deviation is 0.90 µm (900 nm), or 1.7 % of the mean depth. Each point receives 72 visits on average, and a visit of mean length leaves a step of 0.083 µm.

Equation (3) gives 0.809 µm², so the long-time law is ample after an hour. After 5 s the true variance is only 0.40 of what (2) predicts, because 5 s is only slightly longer than the correlation time of 4.5 s.

The distribution of stays matters more. The table keeps the coverage and the 5 s mean fixed. The mixed case has stays of 1 s and 9 s with equal probability, so $\langle T^2\rangle=41$ s². The last column comes from drawing 20 000 random histories event by event, which leaves a statistical error of about 1 %.

| Stays | $\tau$ (s) | Law (µm²) | Sampled (µm²) |
|---|---|---|---|
| exponential | 4.50 | 0.810 | 0.798 |
| mixed | 3.69 | 0.664 | 0.673 |
| equal | 2.25 | 0.405 | 0.406 |

Using the stay of 5 s in place of $\tau$ would give 0.90 µm² in every row. For equal stays this is too large by $0.90/0.405=2.2$.

## Is there enough hydrogen?

Coverage and stay cannot be chosen without regard to the gas supply. In alkaline solution the overall reaction is

$$\mathrm{Si+2OH^-+2H_2O\to SiO_2(OH)_2^{2-}+2H_2},$$

which makes two hydrogen molecules per silicon atom. Silicon has eight atoms per cubic cell, and an ideal gas occupies $k_BT_b/P$ per molecule, with $T_b$ the bath temperature. At 80 °C and 1 atm, the mean etch rate $(1-\theta)R$ then produces a gas layer of 72 µm/s, meaning volume per floor area and time.

Let a bubble be a sphere of diameter $D=500$ µm that masks a contact patch of diameter $d=200$ µm. The arrival rate per area is $\theta/(\langle T\rangle\pi d^2/4)$, so the bubbles carry away

$$\frac{\theta}{\langle T\rangle}\,\frac{\pi D^3/6}{\pi d^2/4}=\frac{2\theta D^3}{3\langle T\rangle d^2}=42\ \text{µm/s}.$$

This is 58 % of the supply, so the assumed bubbles are affordable. The rest must leave in solution or in bubbles that mask no floor. Water vapour in the bubbles, neglected here, would lower the hydrogen they carry. The balance shows that the gas supply permits these parameters, not that a given bath has them. It says nothing about release. For a surface tension near 0.075 N/m, the lift on such a bubble is only about 2 % of the largest pull that surface tension can exert around its contact line. Buoyancy alone would therefore not free it, and leaving at this size needs some other cause, such as stirring or merging with neighbours. Nor does the balance test crowding: if all bubbles were full-grown, they would overhang a fraction $\theta D^2/d^2$ of the floor, about 60 %. Equal spheres that settle at random without overlapping, and never leave, jam at about 55 %. Departures allow a denser floor, but new bubbles then fit almost only into vacated places, so the arrivals at a given point are no longer random. Bubbles that are still growing leave more room, but neighbours can still hinder one another. A new bubble then tends to settle where one has just left, which lengthens the memory and can raise the variance above the value from (2) and (4).

## Permanent differences between sites

Equation (2) fails at long times if some sites are always covered more, or always etch faster, than others. The local etch rate then keeps a memory that never decays. Let the site coverage and site rate have small independent deviations $\delta\theta$ and $\delta R$, with standard deviations $\sigma_\theta$ and $\sigma_R$. To first order the mean depth of a site shifts by

$$\delta\langle h\rangle=-Rt\,\delta\theta+(1-\theta)t\,\delta R .$$

The total variance is the average variance within a site plus the variance of the site means. To leading order,

$$\operatorname{Var}h\simeq2R^2\theta(1-\theta)\tau t+\left[R^2\sigma_\theta^2+(1-\theta)^2\sigma_R^2\right]t^2 .$$

Assume $\sigma_\theta=0.01$ and a permanent temperature spread of 0.1 K. For an Arrhenius rate with activation energy $E_a$, $d\ln R/dT_b=E_a/(k_BT_b^2)$. With $E_a$ roughly 0.6 eV at 353 K this is 5.6 % per kelvin. The coverage spread alone gives a standard deviation of 0.60 µm after one hour, and the temperature spread alone gives 0.30 µm. Variances add:

$$0.81+0.60^2+0.30^2=1.26\ \text{µm}^2,\qquad \sigma_h=1.12\ \text{µm}.$$

The quadratic terms equal the bubble term after about 6500 s. Beyond that time, for these spreads, the bubble term is the smaller part of the variance.

## Leaks and moving steps

**Etching under the bubble.** If a masked point still etches at $fR$, the rate is $R[1-(1-f)m]$. The fluctuating part is multiplied by $1-f$, and so is $\sigma_h$. An assumed $f=0.10$ lowers 0.90 µm to 0.81 µm.

**Isotropic step motion.** A bubble leaves a raised island of height $b$, whose edge is also etched from the side. After isotropic etching by a depth $L$, the new surface is the envelope of circles of radius $L$ about the old one. The circle about the foot of the step has depth $\sqrt{L^2-x^2}$ at a distance $x$ inside the island. It cuts below the island top, now at depth $L-b$, as far as

$$\sqrt{L^2-x^2}=L-b\quad\Rightarrow\quad x=\sqrt{2Lb-b^2}.$$

For $L=54$ µm and $b=0.083$ µm, $x=3.0$ µm, which is small beside the patch radius of 100 µm.

**Crystalline step motion.** On a crystal, steps may retreat at a speed of their own. If that speed equals $R$ while the surface is open, an edge can move 54 µm in the hour, about half the patch radius. This was sized by a simulation on a periodic height map. Circular patches with exponential stays were added at random places, and all islands were shrunk sideways at intervals of one twelfth or one sixth of the hour. Overlapping bubbles were added linearly, so the useful output is the ratio to the same sequence of bubbles without step motion. The standard deviation is multiplied by about 0.91 for a step speed of $0.5R$ and by about 0.85 for $R$.

Isolated islands would lose more. Their variance is proportional to their area, and averaging $(1-0.54u)^2$ over ages $u$ from 0 to 1 gives 0.56, a factor 0.75 in $\sigma_h$. The simulated islands overlap, with 72 visits per point, so this figure for isolated islands is not a prediction for them.

## Beside a real etch

An open rate near 1 µm/min is a rough value for Si(100) in concentrated KOH at about 80 °C. The coverage, stay and bubble sizes are round assumptions. They depend on stirring, wetting and wafer orientation, and should be measured for the bath in question. The assumption that all sites are alike also needs checking: bubbles can return to favoured sites, and baths have temperature gradients. With the modest spreads assumed above, this moves $\sigma_h$ from 0.90 to 1.12 µm. The model also leaves out stirring by departing bubbles, local depletion of the solution, and the growth of pyramidal hillocks bounded by slowly etching faces. The figure of 0.90 µm is thus the bubble-masking contribution under the stated assumptions, not a forecast of the total roughness.

Shortening the stays at fixed coverage lowers this contribution: halving every stay halves $\tau$ and divides $\sigma_h$ by $\sqrt2$. In the worked example, at fixed bubble size, the gas carried away would double to 83 µm/s. This exceeds the 72 µm/s of dry hydrogen, although water vapour in the bubbles could make up the difference. Shortening the stays does nothing to the part that comes from permanent differences.
